\section*{Why the Threshold Voltage Flattens in a Cryogenic Silicon MOSFET}

\section{Question}

The threshold voltage $V_T$ of an n-channel silicon MOSFET rises on cooling, quickly near room temperature and slowly at a few kelvin. Two quantities in the silicon also settle: the bulk Fermi level approaches a limit set by the dopants, and the band gap nearly stops changing. Are these the reasons why the threshold flattens?

\section{The bulk Fermi level cancels at first sight}

Take a long channel on a uniformly doped p-type substrate, with source and body at the same potential, in equilibrium. Threshold is the gate voltage at which the channel holds a fixed number $n_{\rm th}$ of electrons per area. Fixed oxide charge is set to zero. The algebra is in atomic units, so $e=\hbar=m_e=1$ and a voltage equals an energy; $\tau=k_BT$, and $\epsilon_s=\kappa_s/4\pi$ for silicon.

In the neutral bulk, measure energies from the valence edge. The Fermi level is at $E_B$, the acceptor level at $E_A$ and the conduction edge at $E_g$. If $\chi$ is the electron affinity, the silicon work function is $\chi+E_g-E_B$. With gate work function $\Phi_G$ and $A=\Phi_G-\chi$, the flat-band voltage is
\begin{equation}
V_{FB}=\Phi_G-(\chi+E_g-E_B)=A-(E_g-E_B).
\end{equation}
A positive gate voltage lowers the surface bands by $\psi_s$. Let $\delta$ be the height of the surface conduction edge above the Fermi level. Then
\begin{equation}
\delta=E_g-E_B-\psi_s,\qquad \psi_s=E_g-E_B-\delta .
\end{equation}
The oxide drop is the charge behind it, $N_{\rm dep}$ from the depletion layer plus $n_{\rm th}$, divided by the capacitance per area $C_{ox}$. Adding the three voltages gives
\begin{equation}
V_T=V_{FB}+\psi_s+\frac{N_{\rm dep}+n_{\rm th}}{C_{ox}}
=A-\delta+\frac{N_{\rm dep}+n_{\rm th}}{C_{ox}} .
\label{vt}
\end{equation}
$E_B$ has dropped out, except for what is hidden in $N_{\rm dep}$. A lower bulk Fermi level requires more band bending, but it makes the flat-band voltage more negative by the same amount. What remains varies with temperature through $\delta$, a property of the channel, through $N_{\rm dep}$ and, for some gates, through $A$.

\section{What cooling does to the channel}

Neglect the channel electrons' own charge in the silicon potential, here and in the depletion layer below; in the example $n_{\rm th}$ is about a tenth of $N_{\rm dep}$. The surface field $F=N_{\rm dep}/\epsilon_s$ then confines the electrons in a nearly triangular well. With normal mass $m_z$ and a hard wall at the oxide, the levels above the surface edge are
\begin{equation}
E_i=a_i\left(\frac{F^2}{2m_z}\right)^{1/3},
\end{equation}
where $-a_i$ are the zeros of the Airy function. Motion along the surface gives each subband a constant density of states $g_i=g_vm_d/\pi$, with spin included, $g_v$ valleys and in-plane mass $m_d$. The Fermi level lies at $-\delta$ from the surface edge, so
\begin{equation}
n_{\rm th}=\sum_i g_i\int_{E_i}^{\infty}\frac{dE}{e^{(E+\delta)/\tau}+1}
=\sum_i g_i\tau\ln\!\left[1+e^{-(\delta+E_i)/\tau}\right].
\label{n}
\end{equation}
When one subband is occupied, this inverts to
\begin{equation}
\delta=-E_1-\tau\ln(e^{x}-1),\qquad x=\frac{T_n}{T},\qquad
T_n=\frac{n_{\rm th}}{gk_B}.
\end{equation}
Differentiate at fixed $E_1$, using $dx/dT=-x/T$:
\begin{align}
\left(\frac{\partial\delta}{\partial T}\right)_{n}
&=k_B\left[\frac{xe^x}{e^x-1}-\ln(e^x-1)\right]\nonumber\\
&=k_B\left[\frac{x}{e^x-1}-\ln(1-e^{-x})\right].
\label{slope}
\end{align}
Both terms are positive, so cooling lowers $\delta$ and raises $V_T$. For $T\gg T_n$ the bracket is about $1+\ln(T/T_n)$. For $T\ll T_n$ it is about $(1+x)e^{-x}$ and vanishes.

The reason is thermodynamic. At fixed well, the free energy per area obeys $df=-s\,dT+\mu\,dn$, with $\mu=-\delta$. Equality of its mixed derivatives gives
\begin{equation}
\left(\frac{\partial\delta}{\partial T}\right)_{n}
=\left(\frac{\partial s}{\partial n}\right)_{T}.
\end{equation}
The channel's part of the threshold shift arises because an added electron brings entropy. A warm, dilute channel offers it many states; a degenerate channel offers almost no choice. The crossover temperature $T_n$ depends on the channel density, not on dopant freeze-out.

\section{What the dopants still control}

Let $\varphi$ be the local band bending. An acceptor bound state has fourfold degeneracy when neutral, so the net negative charge density is
\begin{equation}
\rho(\varphi)=\frac{N_A}{1+4e^{(E_A-E_B-\varphi)/\tau}}-p\,e^{-\varphi/\tau}.
\end{equation}
Here $p$ is the bulk hole density, and neutrality $\rho(0)=0$ fixes $E_B$. Multiplying Poisson's equation $\varphi''=\rho/\epsilon_s$ by $\varphi'$ and integrating from the bulk gives
\begin{equation}
\frac{N_{\rm dep}^2}{2\epsilon_s}=\int_0^{\psi_s}\rho\,d\varphi .
\end{equation}
The acceptor part integrates to
\begin{equation}
N_A\tau\ln\frac{e^{\psi_s/\tau}+4e^{(E_A-E_B)/\tau}}{1+4e^{(E_A-E_B)/\tau}} .
\end{equation}
At threshold $\psi_s$ exceeds $E_A-E_B$ by many $\tau$, so the numerator contributes $N_A\psi_s$. The denominator contributes $N_A[E_B-\tau\ln(e^{E_B/\tau}+4e^{E_A/\tau})]$, and the holes contribute $-p\tau$. Since $\psi_s+E_B=E_g-\delta$,
\begin{align}
N_{\rm dep}^2&=2\epsilon_sN_A(E_g-\delta-L),\label{dep}\\
L&=\tau\ln(e^{E_B/\tau}+4e^{E_A/\tau})+p\tau/N_A .
\end{align}

In deep freeze-out, neutrality reads $N_ve^{-E_B/\tau}\simeq(N_A/4)e^{(E_B-E_A)/\tau}$, where $N_v$ is the effective valence-band density. Hence
\begin{equation}
E_B\simeq\frac{E_A}{2}+\frac{\tau}{2}\ln\frac{4N_v}{N_A}\to\frac{E_A}{2},
\qquad L\simeq E_A+\tau\ln4\to E_A .
\end{equation}
The depletion charge therefore sees $E_A$, not the bulk Fermi level. The first $E_A-E_B$ of bending produces almost no charge, because the acceptors stay neutral until their level passes below the Fermi level.

Compensation gives a second case. With $N_D<N_A$ ionized donors and no holes left, neutrality is $N_D=N_A/[1+4e^{(E_A-E_B)/\tau}]$, so
\begin{equation}
E_B=E_A+\tau\ln\frac{4N_D}{N_A-N_D}\to E_A .
\end{equation}
The donors subtract $N_D\psi_s$ from the charge integral. As $\tau\to0$ it becomes $(N_A-N_D)(E_g-\delta-E_A)$, the uncompensated result for the same net doping. The bulk Fermi level has moved by $E_A/2$, while the threshold has not.

\section{Sharing out the rise}

Between temperatures 1 and 2, equation (\ref{dep}) gives
\begin{equation}
(N_2-N_1)(N_2+N_1)=2\epsilon_sN_A(\Delta E_g-\Delta\delta-\Delta L),
\end{equation}
where $N_1,N_2$ are the two values of $N_{\rm dep}$. Define $w=2\epsilon_sN_A/[C_{ox}(N_1+N_2)]$, a mean ratio of depletion to oxide capacitance. Inserting $\Delta N_{\rm dep}/C_{ox}$ in (\ref{vt}) yields
\begin{equation}
\Delta V_T=\Delta A-(1+w)\Delta\delta+w\,\Delta E_g-w\,\Delta L .
\label{split}
\end{equation}
For an n$^+$ silicon gate with its Fermi level at the conduction edge, $A=0$. For a p$^+$ gate with its Fermi level at the valence edge, $A=E_g$, and the gap has weight $1+w$ instead of $w$.

\section{Numbers for a thick-oxide transistor}

Take $N_A=2\times10^{17}\,\mathrm{cm^{-3}}$, 7 nm of SiO$_2$, an n$^+$ gate, $E_A=0.045$ eV and $n_{\rm th}=2\times10^{11}\,\mathrm{cm^{-2}}$. The relative permittivities are 11.7 and 3.9, and the hole mass is 0.8. The gap is modelled as $1.170-4.73\times10^{-4}T^2/(T+636)$ eV, with $T$ in kelvin. Two valleys have normal mass 0.92 and in-plane mass 0.19; four have normal mass 0.19 and in-plane mass $\sqrt{0.19\times0.92}$. Equations (\ref{n}) and (\ref{dep}) were solved together by numerical root finding, with 40 levels for each normal mass.

\begin{center}
\begin{tabular}{cccccc}
$T$ & $V_T$ & $\delta$ & $E_B$ & $L$ & $-dV_T/dT$\\
(K) & (V) & (eV) & (eV) & (eV) & (mV/K)\\
300 & 0.547 & 0.0271 & 0.121 & 0.1475 & 0.90\\
100 & 0.684 & $-0.0564$ & 0.041 & 0.0595 & 0.43\\
50 & 0.702 & $-0.0683$ & 0.029 & 0.0510 & 0.30\\
10 & 0.711 & $-0.0742$ & 0.023 & 0.0462 & 0.11\\
4 & 0.711 & $-0.0745$ & 0.022 & 0.0455 & 0.05
\end{tabular}
\end{center}

A negative $\delta$ means that the surface edge lies below the Fermi level; the first subband is 73 meV higher at 4 K. The oxide field there is 0.91 MV/cm, which over 7 nm gives 0.637 V, so $V_T=0.0745+0.637\simeq0.71$ V.

From 300 to 50 K, $\Delta\delta=-95.4$ meV, $\Delta E_g=43.8$ meV and $\Delta L=-96.5$ meV, with $w=0.253$. Equation (\ref{split}) becomes
\begin{equation}
\Delta V_T=119.5+11.1+24.4=155\ \mathrm{mV},
\end{equation}
for channel, gap and bulk in that order. From 50 to 4 K the parts are 7.7, 0.4 and 1.3 mV, in total 9.4 mV. With the channel electrons treated as independent, the channel supplies about four fifths of the rise in both intervals. Flattening is a loss of slope, and this can be shared out in the same way: of the slope lost between 300 and 4 K, about 77\% belongs to the channel, 15\% to the dopants and 8\% to the gap. The channel part includes a small shift of the subbands as the depletion field changes; if that shift is credited to its cause, by varying one temperature dependence at a time, the shares of the lost slope are 74, 17 and 9\%. If $L$ is held at its 50 K value, the rise from 50 to 4 K is still 7.9 mV; if the gap is held instead, it is 8.9 mV.

The entropy per added electron falls from $5.7k_B$ at 300 K to $2.2k_B$ at 50 K and $0.12k_B$ at 4 K. Here $T_n=14.6$ K, and (\ref{slope}) reproduces the last two values. Changing the threshold density at fixed doping moves the crossover: $5\times10^{10}\,\mathrm{cm^{-2}}$ gives $T_n=3.7$ K and a 50-to-4 K rise of 16 mV, while $5\times10^{11}\,\mathrm{cm^{-2}}$ gives 37 K and 5.5 mV. The lower density is a model value only, since in real silicon channels at helium temperature the electrons localize below roughly $10^{11}\,\mathrm{cm^{-2}}$.

For compensation, add $10^{16}\,\mathrm{cm^{-3}}$ donors and as many acceptors. At 4 K, $E_B$ rises by 22 meV, but $V_T$ changes by only about 0.02 mV in magnitude.

The gap matters more for a p$^+$ gate: the rise from 300 to 4 K is 210 mV, against 164 mV for the n$^+$ gate. There the settling of the gap supplies about 30\% of the slope lost between 300 and 4 K.

At 4 K most of the small remaining slope comes from the dopants. The term $\tau\ln4$ in $L$ leaves a limiting slope. To find it, let $z=dE_1/dF=2E_1/3F$ be the mean electron depth and $C_d=\epsilon_sN_A/N_{\rm dep}$. With the channel degenerate and the gap constant, $d\delta=-z\,dN_{\rm dep}/\epsilon_s$, so
\begin{align}
dN_{\rm dep}&=C_d\left(-k_B\ln4\,dT+\frac{z}{\epsilon_s}dN_{\rm dep}\right),\\
\frac{dV_T}{dT}&=-C_dk_B\ln4\,
\frac{1/C_{ox}+z/\epsilon_s}{1-zC_d/\epsilon_s}.
\end{align}
This is $-0.032$ mV/K for $C_d/C_{ox}=0.24$ and $z=1.8$ nm. It belongs to isolated acceptors; interactions that split their fourfold ground state should remove it at low enough temperature.

\section{Where the Fermi-level explanation applies}

Suppose threshold is instead defined by $\psi_s=2(E_{\rm int}-E_B)$, with intrinsic level $E_{\rm int}=E_g/2+(\tau/2)\ln(N_v/N_c)$ and effective conduction-band density $N_c$. Then
\begin{equation}
\delta=E_g-E_B-2(E_{\rm int}-E_B)=E_B+\tau\ln\frac{N_c}{N_v}.
\end{equation}
Now the bulk Fermi level does set $\delta$, and its dopant limit does flatten $V_T$. But this $\delta$ makes the classical surface electron density $N_ce^{-\delta/\tau}$ equal to $p$. In the example $p$ is $1.7\times10^{17}\,\mathrm{cm^{-3}}$ at 300 K and about $10^{-12}\,\mathrm{cm^{-3}}$ at 4 K. The definition gives a plausible rise of 178 mV, yet at 4 K it no longer marks a conducting channel.

\section{Comparison with a real transistor}

The doping and oxide are roughly those of a thick-oxide bulk transistor, for which a rise of order 0.1 V between room and liquid-helium temperature is a rough expectation. The gate is idealized too. With $10^{20}\,\mathrm{cm^{-3}}$ electrons in parabolic bands, the Fermi level of an n$^+$ gate lies about 65 meV above its conduction edge at 300 K and 74 meV at 4 K, which lowers the rise by about 9 mV.

The model also neglects interactions between channel electrons. At $n_{\rm th}$ their typical Coulomb energy $\sqrt{\pi n_{\rm th}}/\bar\kappa$, with $\bar\kappa=7.8$ the mean permittivity of silicon and oxide, is about 15 meV, while the Fermi energy is only 1.3 meV. Between 50 and 4 K exchange and correlation each shift the channel's Fermi level by an estimated 5 meV. The two shifts have opposite signs and nearly cancel in the random-phase approximation, but that approximation is not reliable at such strong coupling. The shares found below 50 K therefore describe the independent-electron model, not a measured device.

Real channels lack the sharp band edge assumed here. Replacing the lowest subband's step by $g/(1+e^{-E/w_t})$, with $E$ measured from the subband edge and an assumed tail width $w_t=3$ meV, reduces its contribution between 50 and 4 K from 7.3 to 6.1 mV at fixed well. Interface traps act the other way. If $10^{11}\,\mathrm{eV^{-1}cm^{-2}}$ are spread uniformly in energy, continue above the surface conduction edge as far as the Fermi level and have a neutral level that follows the conduction edge, they add about 3 mV to the 300-to-4 K rise; ten times as many would add about 30 mV. If the neutral level follows the valence edge instead, the lower density adds about 5 mV. With the neutral level again following the conduction edge, traps confined to the gap add less, about 1 mV for the lower density. Letting the hole mass fall from 1.1 to 0.6 on cooling changes the total rise from 164 to 168 mV.

Equilibrium is a further condition. At 4 K, $E_A/\tau=131$, so thermal emission from acceptors in a weak field is negligible. They ionize with the help of the depletion field. Along the field, a hole at distance $r$ from its acceptor has potential energy $-1/(\kappa_sr)-Fr$. The top of this barrier lies below the bound level when $F>\kappa_sE_A^2/4$, here 0.04 MV/cm or 15\% of the surface field, if the field is uniform. In the equilibrium depletion layer the field falls linearly to zero over 88 nm, and the condition becomes about 19\% of the surface field. Over most of the layer no barrier remains. In weaker fields the hole must tunnel. For mass 0.5 and a uniform field, such as one reaching into a region not yet ionized, the estimated exponent is about 5 at a tenth of the surface field, but about 70 at a fiftieth. The equilibrium profile is less favourable: from the point at a tenth of the surface field the potential drops by only 12 meV to the edge of the charged layer, so the acceptor level there still lies above the bulk valence edge and the hole has no valence state to tunnel into. With an assumed attempt rate of $10^{13}\,\mathrm{s^{-1}}$, an exponent of 70 means a wait of about $10^{17}$ s, so isolated acceptors at the weak-field edge of the depletion layer would not follow any practical gate sweep by tunnelling. The 4 K results therefore assume that this edge reaches equilibrium by another route, such as hopping of holes between acceptors, which is not modelled here.

Numerical values quoted here were computed with a short program.
